\section*{Highest Electric Field versus First Avalanche: Comparing Ionization Integrals}

\section*{Question}

I am working on the edge termination of a kilovolt-class 4H-SiC diode. The main junction is planar. Around it are rings tied to a voltage divider, and the outermost ring carries one seventh of the total reverse voltage. The corner of that ring is sharp, with a radius of about half a micrometre, and my field estimate puts the highest field of the whole device there, well above the maximum under the planar junction.

Ionization coefficients rise very steeply with field. Does it not follow that avalanche must begin at the ring corner, and that the corner sets the breakdown voltage? If not, what should I compare instead of the two peak fields?

\section*{Answer}

It does not follow. A carrier ionizes most often \emph{per unit length} where the field is highest. Breakdown, however, is a self-sustaining process: electrons and holes must replace themselves by ionizing along the paths they travel. You therefore have to compare whole paths, and a short peak can lose to a weaker field that extends further. Whether it does so in your diode depends on the ring voltage and on the ionization coefficients along each path.

\subsection*{What breakdown requires of a path}

Let carriers follow field lines, and let $s$ run along one line from the p side, $s=0$, to the n side, $s=W$. Under reverse bias electrons move towards $+s$ and holes towards $-s$. Let $\alpha_n$ and $\alpha_p$ be the numbers of pairs created per unit length by one electron and one hole, assumed to depend on the local field alone. $I_n$ and $I_p$ are the magnitudes of the two currents through a narrow tube of field lines. Both carry charge in the same direction, so they add.

Each ionization adds one electron and one hole. The electron current grows along $+s$ and the hole current along $-s$:
\begin{equation}
\frac{dI_n}{ds}=\alpha_nI_n+\alpha_pI_p,\qquad
\frac{dI_p}{ds}=-(\alpha_nI_n+\alpha_pI_p).
\end{equation}
Hence $I=I_n+I_p$ is constant. These are total currents in the tube, so a change of its cross-section does not enter. With $I_p=I-I_n$ and $\varphi(s)=\int_0^s(\alpha_n-\alpha_p)\,ds'$, multiplication by $e^{-\varphi}$ gives
\begin{equation}
\frac{d}{ds}\left(I_ne^{-\varphi}\right)=I\alpha_pe^{-\varphi},
\end{equation}
and integration over the path gives
\begin{equation}
I_n(W)e^{-\varphi(W)}-I_n(0)=I\int_0^W\alpha_pe^{-\varphi}ds .
\label{eq:int}
\end{equation}

First inject electrons at $s=0$ and no holes at $s=W$. Then $I_n(W)=I$, and the gain is $M_n=I/I_n(0)$. Dividing (\ref{eq:int}) by $I$,
\begin{equation}
\frac1{M_n}=e^{-\varphi(W)}-\int_0^W\alpha_pe^{-\varphi}ds .
\end{equation}
Since $(e^{-\varphi})'=-(\alpha_n-\alpha_p)e^{-\varphi}$, we also have
\begin{equation}
e^{-\varphi(W)}=1-\int_0^W(\alpha_n-\alpha_p)e^{-\varphi}ds .
\label{eq:ident}
\end{equation}
The two terms in $\alpha_p$ cancel, leaving
\begin{equation}
\frac1{M_n}=1-J_n,\qquad J_n=\int_0^W\alpha_ne^{-\varphi}ds .
\end{equation}

Now inject holes at $s=W$ and no electrons at $s=0$. With $I_n(0)=0$, (\ref{eq:int}) gives $I_n(W)=IJ_p$, where
\begin{equation}
J_p=\int_0^W\alpha_p\,e^{\varphi(W)-\varphi(s)}ds .
\end{equation}
The injected current is $I_p(W)=I-I_n(W)$, so $1/M_p=I_p(W)/I=1-J_p$. Finally, (\ref{eq:ident}) says that $\int\alpha_pe^{-\varphi}ds=J_n-1+e^{-\varphi(W)}$. Multiplication by $e^{\varphi(W)}$ yields
\begin{equation}
1-J_p=e^{\varphi(W)}(1-J_n).
\end{equation}
Both integrals reach one together. The kind of carrier that starts the avalanche changes the gain below breakdown, but not the breakdown condition.

\subsection*{The same condition by counting offspring}

Let $m(s)$ be the expected number of pairs descended from a pair born at $s$, including itself. Its electron travels from $s$ to $W$ and its hole from $s$ to $0$, so
\begin{equation}
m(s)=1+\int_s^W\alpha_nm\,ds'+\int_0^s\alpha_pm\,ds'\equiv1+(Km)(s).
\end{equation}
Differentiation gives $m'=-(\alpha_n-\alpha_p)m$, hence $m(s)=m(0)e^{-\varphi(s)}$. Putting this back at $s=0$ gives $m(0)=1+m(0)J_n$, so $m(0)=1/(1-J_n)=M_n$, as before.

The operator $K$ turns one generation of pairs into the next. At $J_n=1$ the function $e^{-\varphi}$ satisfies $Km=m$. It is positive, and for a positive kernel such as this one a positive eigenfunction belongs to the largest eigenvalue. Breakdown is thus the point at which the largest eigenvalue of $K$ reaches one. This is the precise sense in which an avalanche ``begins''.

The integrals and the counting were tested against each other on a triangular field with a 2.6~MV/cm peak, using the field slope and prefactors given below but unequal exponents, 19~MV/cm for electrons and 16~MV/cm for holes. Both routes give gains of 1.1016 for electrons and 3.3098 for holes.

\subsection*{One number per path}

Take $\alpha_p=a_pe^{-b/E}$ and $\alpha_n=a_ne^{-b/E}$ with a common $b$. The ratio $\kappa=\alpha_n/\alpha_p$ is then constant. Let $u(s)=\int_0^s\alpha_p\,ds'$ and $A=u(W)$. Since $\varphi=-(1-\kappa)u$,
\begin{equation}
J_p=\int_0^Ae^{-(1-\kappa)(A-u)}du
=\frac{1-e^{-(1-\kappa)A}}{1-\kappa}.
\label{eq:Jp}
\end{equation}
Setting $J_p=1$ gives $e^{-(1-\kappa)A}=\kappa$, or
\begin{equation}
A=A_*=\frac{\ln(1/\kappa)}{1-\kappa}.
\end{equation}
Paths can now be ranked by $A$ alone. For $\kappa\to1$ the threshold tends to one. For $\kappa\to0$ it grows without limit, because electrons then no longer close the feedback loop.

There is also a simple measure of how far a path is from breakdown. If $\lambda$ is the largest eigenvalue of $K$, dividing both coefficients by $\lambda$ makes the eigenvalue one and leaves $\kappa$ unchanged. Thus $A/\lambda=A_*$, and $\lambda=A/A_*$.

I use round parameters chosen for illustration. They keep the dominance of holes found in 4H-SiC, but at 2.5~MV/cm their hole coefficient is several times smaller than published fits give. The voltages and limits below therefore show how the comparison works and are not design values: $a_p=3\times10^6$~cm$^{-1}$, $a_n=5\times10^5$~cm$^{-1}$ and $b=17$~MV/cm. Then $\kappa=1/6$ and $A_*=1.792/0.8333=2.150$.

\subsection*{How length trades against field}

Suppose the field is highest at one end of the path, with value $E_m$ and initial slope $-|E'|$. Close to that end, $1/E\simeq1/E_m+|E'|s/E_m^2$. For $E_m\ll b$ the coefficient dies out before the field has changed much, and to leading order
\begin{equation}
A\simeq\alpha_p(E_m)\int_0^\infty e^{-b|E'|s/E_m^2}ds
=\alpha_p(E_m)\,\ell,\qquad
\ell=\frac{E_m^2}{b|E'|}.
\end{equation}
A short path $c$ and a broad path $w$ are equally dangerous when $\alpha_p(E_c)\ell_c=\alpha_p(E_w)\ell_w$, that is,
\begin{equation}
\ln\frac{\ell_w}{\ell_c}=b\left(\frac1{E_w}-\frac1{E_c}\right).
\label{eq:trade}
\end{equation}
For equal lengths the higher field wins, as you expected. For unequal lengths, the short peak can be higher by an amount that depends on the logarithm of the length ratio.

\subsection*{The planar junction}

Assume a p side doped so heavily that its depletion can be neglected, abrupt depletion and uniform donor density $N$ on the n side, and let $V$ include the small built-in voltage. With $g=qN/\varepsilon$, Poisson's equation gives
\begin{equation}
E=E_m-gs,\qquad W=\frac{E_m}{g},\qquad V=\frac{E_m^2}{2g}.
\end{equation}
Use $E$ as the variable, $ds=-dE/g$, and then $x=b/E$ with $t=b/E_m$:
\begin{align}
A&=\frac{a_p}{g}\int_0^{E_m}e^{-b/E}dE
=\frac{a_pb}{g}\int_t^\infty\frac{e^{-x}}{x^2}dx\nonumber\\
&=\frac{a_p}{g}\left[E_me^{-t}-b\,\mathcal E_1(t)\right],\qquad
\mathcal E_1(t)=\int_t^\infty\frac{e^{-x}}{x}dx .
\end{align}
The last step is an integration by parts, with $b/t=E_m$.

For $N=10^{16}$~cm$^{-3}$ and relative permittivity 10, $g=0.181$~MV/cm per micrometre. Solving $A=2.150$ gives $E_m=2.97$~MV/cm and $W=16.4$~$\mu$m, which fits in the assumed 20~$\mu$m drift layer. Since 1~MV/cm times 1~$\mu$m is 100~V, the planar breakdown voltage is
\begin{equation}
V_{\rm pl}=\tfrac12(2.971)(16.42)\times100~\mathrm V\simeq2440~\mathrm V .
\end{equation}

\subsection*{The ring corner}

I treat the corner as part of an isolated cylindrical junction of radius $R$, depleted out to $r_d$. The ring's contact collects the holes, so the path ends there. Gauss's law relates the field at $r$ to the donor charge between $r$ and $r_d$:
\begin{equation}
rE(r)=g\int_r^{r_d}r'dr'
\quad\Rightarrow\quad
E(r)=\frac g2\left(\frac{r_d^2}{r}-r\right).
\end{equation}
The voltage held by the ring is the integral from $R$ to $r_d$:
\begin{equation}
V_r=\frac g2\left[r_d^2\ln\frac{r_d}{R}-\frac{r_d^2-R^2}{2}\right].
\end{equation}
Because $rE$ decreases outwards, $E(r)\le E_mR/r$, where $E_m=E(R)$. This yields an upper bound:
\begin{equation}
A<\int_R^\infty a_pe^{-br/(E_mR)}dr=\alpha_p(E_m)\frac{E_mR}{b}.
\end{equation}
The useful length of the peak is therefore at most $E_mR/b$: it is proportional to the radius, and it is a small part of the radius as long as $E_m\ll b$.

At planar breakdown your ring holds $2439.5/7=348.5$~V. For $R=0.5$~$\mu$m this requires $r_d=4.70$~$\mu$m, and
\begin{equation}
E(R)=\frac{0.181}{2}\left(\frac{4.697^2}{0.5}-0.5\right)
\simeq3.95~\mathrm{MV/cm}.
\end{equation}
The corner field is 33\% above the planar maximum, as your estimate suggested. The ionization integrals give the opposite order. Defining an effective length as $A/\alpha_p(E_m)$,
\begin{align}
\text{planar:}\quad&0.982~\mu\mathrm m^{-1}\times2.188~\mu\mathrm m=2.15,\\
\text{corner:}\quad&4.043~\mu\mathrm m^{-1}\times0.1114~\mu\mathrm m=0.450 .
\end{align}
The peak coefficient is about four times larger at the corner, but its effective length is about twenty times shorter. The bound for the corner is 0.469, close to the computed 0.450.

The corner's largest eigenvalue is $0.450/2.150=0.21$, so successive generations die out rapidly. From (\ref{eq:Jp}), $J_p=0.376$, and a hole entering from the n side is multiplied by $1/(1-0.376)=1.60$. There is ionization at the corner, but of these two paths it is the planar one on which the avalanche sustains itself.

\subsection*{When the corner does win}

For the same radius and doping, the isolated corner reaches $A_*$ at 531~V, with a peak of 5.51~MV/cm. If the corner had to hold the full voltage, it would break down far below the planar 2440~V. The termination has to relieve it of most of that voltage.

Let the ring hold a fixed fraction $f$ of the total voltage. Raising the voltage increases $r_d$, and with it the field everywhere on the corner path, so $A$ rises steadily. The corner therefore breaks first when
\begin{equation}
f>f_{\rm high}=\frac{530.8}{2439.5}=0.218 .
\end{equation}
The two peak fields are equal at planar breakdown when $r_d^2=R^2+2E_mR/g$, with the planar $E_m$ inserted. This gives $f_{\rm low}=0.099$. There are three regimes:
\begin{itemize}
\item For $f<0.099$, the planar junction has the higher field and breaks first.
\item For $0.099<f<0.218$, the corner has the higher field at planar breakdown, but the planar junction still breaks first.
\item For $f>0.218$, the corner breaks first.
\end{itemize}
With these illustrative coefficients your value, $1/7=0.143$, lies in the middle regime. At $f=0.3$ the corner would instead limit the diode to about $531/0.3\simeq1770$~V.

The exchange rule (\ref{eq:trade}) can be compared with the corner's threshold field. For the planar path, $\ell_w=2.971^2/(17\times0.181)=2.87$~$\mu$m; for the corner, $\ell_c\simeq E_cR/b$. The rule gives $E_c=5.85$~MV/cm, about 6\% above the full result. It errs on the high side mainly because the leading-order planar length, 2.87~$\mu$m, exceeds the effective length of 2.19~$\mu$m, so the rule asks too much ionization of the corner. Use it for orientation and the integrals for a design.

\subsection*{A sharper corner is not safer}

A shorter peak tolerates a higher field, but it does not tolerate a higher voltage. With doping and coefficients fixed, the isolated corner breaks down as listed below. The peak fields extrapolate the low illustrative coefficients; published coefficients put them lower, so read the trend and not the values:
\begin{center}
\begin{tabular}{ccc}
$R$ ($\mu$m) & Peak field (MV/cm) & Ring voltage (V)\\
0.25 & 6.58 & 386\\
0.50 & 5.51 & 531\\
1.00 & 4.74 & 723\\
2.00 & 4.17 & 966
\end{tabular}
\end{center}
Halving $R$ from 1.0 to 0.5~$\mu$m raises the permitted peak by 16\%. The product $E_mR=g(r_d^2-R^2)/2$, which measures the depleted charge per unit length of the corner, falls by 42\%. The larger ratio $r_d/R$ in the logarithm of $V_r$ does not make up for that loss, and the permitted voltage drops by 27\%. Peak field alone therefore misleads here too: a higher permitted peak can accompany a worse corner.

\subsection*{How far to trust this for a real diode}

The planar peak of 2.97~MV/cm is high for this doping; published coefficients and data for 4H-SiC suggest roughly 2.4 to 2.7~MV/cm. As $V\propto E_m^2$ at fixed doping, that difference alone would lower the planar voltage to roughly 1600 to 2000~V. A drift layer thinner than the 16.4~$\mu$m found above would deplete completely before breakdown. For 10~$\mu$m above a heavily doped substrate, the peak needed for breakdown hardly changes, since the removed part had fields below 1.2~MV/cm and contributed less than 0.001 to $A$. The voltage becomes $(2.971\times10-0.181\times10^2/2)\times100\simeq2070$~V. The window in $f$ moves to about 0.12--0.26, and one seventh is still inside it.

Crystal anisotropy is the most serious of the material effects I sized, because part of the corner path runs laterally. Lowering $b$ by 20\% on the corner path, with its prefactors and the planar path unchanged, raises the corner's $A$ from 0.45 to 1.33. The verdict reverses when $b$ falls to 0.71 of its original value. Measured coefficients differ between directions in their prefactors as well as in $b$, and a corner path that runs mostly laterally can then break down before the planar junction even at one seventh of the voltage. The verdict for your actual diode stays open until you have evaluated both paths with direction-dependent coefficients.

The other effects do not reverse the order at the sizes assumed here:
\begin{itemize}
\item \textbf{Dead space.} A carrier must gain energy before it can ionize. For a rough threshold of 5~eV this takes about 13~nm at the corner peak, or 11\% of the effective length, against 0.8\% for the planar path. With the coefficients held fixed, this delay removes ionization events, and these ratios suggest a larger relative loss at the corner.
\item \textbf{Temperature.} If heating raises $b$ by 5\% on both paths, the planar voltage rises to about 2650~V. At the same $f$, the corner's $A$ is 0.50, still well below threshold.
\item \textbf{Tunnelling.} For a 3.2~eV gap and a mass of 0.3 electron masses, a two-band estimate at the corner peak gives a transmission probability of about $10^{-14}$. This number depends strongly on the barrier model, ignores the indirect gap of 4H-SiC, and rises to about $10^{-10}$ at the corner's threshold peak of 5.51~MV/cm. I have not converted it into a leakage current. Tunnelling supplies seed carriers and does not alter $K$.
\item \textbf{Interface charge.} A density of $10^{12}$~cm$^{-2}$ has a field scale $q\sigma/\varepsilon=0.18$~MV/cm. The corner is 1.57~MV/cm below its threshold peak, but that scale understates the effect. Positive charge along the 4.2~$\mu$m of depleted surface amounts to $4\times10^8$ per centimetre of edge, a quarter of the donor charge in the depleted quarter cylinder, and its flux converges on the corner next to the surface. A few $10^{12}$~cm$^{-2}$ can use up much of the margin. Such charge may also redistribute voltage along the termination.
\end{itemize}

The main electrostatic simplification is the isolated corner. The flat bottom of a real ring depletes more deeply than the cylinder and lowers the corner field, by roughly a tenth here. Neighbouring rings change both the field's magnitude and its shape, and I have not solved for that coupling. The inner rings hold $2/7$ or more of the voltage against the n side, above $f_{\rm high}$, so their corners and the edge of the main junction rely on shielding by their outer neighbours and need their own paths. Within the isolated model and with these coefficients, the ring voltage could rise by 52\% before the corner broke first; coefficients that depend more steeply on field leave a much smaller margin. Corners that are also curved in the third dimension need their own calculation.

For your layout, compute the field in two or three dimensions, trace field lines through every local maximum and through the broad high-field regions, and evaluate $J_n$ or $J_p$ on each line. The first line to reach one sets the avalanche voltage within this local model. The numerical output below lists the main values used here.

\section*{Calculated quantities}
\begin{verbatim}
hole coefficient a_p = 3.0e+06 /cm, electron a_n = 5.0e+05 /cm
common b = 17.0 MV/cm; ratio kappa = 0.1667
donors = 1.0e+16 /cm3, relative permittivity = 10.0
drift layer = 20.0 um, corner radius = 0.50 um
field slope g = 0.1810 MV/cm per um
breakdown value A_star = 2.1501
test profile, counted gains: electrons 1.1016, holes 3.3098
test profile, integral gains: electrons 1.1016, holes 3.3098
planar breakdown voltage = 2439.5 V
planar peak field = 2.971 MV/cm, depletion width = 16.42 um
planar largest eigenvalue at breakdown = 1.0000
ring fraction f = 0.1429, ring voltage = 348.5 V
corner depletion radius = 4.697 um
corner peak field = 3.947 MV/cm, over planar = 1.328
peak hole coefficient: planar 0.982, corner 4.043 /um
effective length A/alpha: planar 2.188, corner 0.1114 um
corner A = 0.4505, upper bound = 0.4693
corner largest eigenvalue = 0.2095
corner hole integral = 0.3756, hole gain = 1.6015
corner own breakdown: 530.8 V at peak 5.514 MV/cm
exchange-rule estimate of that peak = 5.848 MV/cm
window of ring fraction: f_low = 0.0994, f_high = 0.2176
ring-voltage margin f_high/f = 1.523
radius 0.25 um: corner breakdown 386.0 V, peak 6.577 MV/cm
radius 0.50 um: corner breakdown 530.8 V, peak 5.514 MV/cm
radius 1.00 um: corner breakdown 723.4 V, peak 4.739 MV/cm
radius 2.00 um: corner breakdown 965.7 V, peak 4.167 MV/cm
dead space for 5.0 eV: planar 16.8, corner 12.7 nm
dead space/effective length: planar 0.0077, corner 0.1137
tunnelling inputs: gap 3.2 eV, mass 0.3 electron masses
tunnelling exponent at corner = 31.96, probability = 1.3e-14
interface charge 1e+12 /cm2: field scale 0.181 MV/cm
b raised by factor 1.05: planar breakdown 2654.8 V, corner A 0.4964
corner b lowered to 0.80 of its value: corner A = 1.3254
corner b factor at which verdict flips = 0.7135
\end{verbatim}
